# People–Bean critical thickness as a two-level crossing

**Setting.** Model InGaN film on GaN, thickness $h$, coherent below a critical $h_c$. Film and substrate are treated as isotropic media with the same shear modulus $\mu$ and Poisson ratio $\nu$. Misfit: $f=(a_f-a_s)/a_f>0$, with $a_f$, $a_s$ the unstrained in-plane lattice constants of film and substrate. Below, $a\equiv a_f$.

## The two levels

Take one strip of interface of width $w=2\sqrt2\,a$. Energies are per unit length of strip.

**Level 0: coherent.** The in-plane strains are $-f$. Zero normal stress gives $\varepsilon_{zz}=2\nu f/(1-\nu)$. Inserting this in the isotropic elastic energy density gives $Mf^2$, so

$$E_0=wMf^2h,\qquad M=2\mu\,\frac{1+\nu}{1-\nu}.$$

**Level 1: one screw dislocation, no misfit strain.** The shear strain at distance $r$ is $b/(2\pi r)$. Integrating the energy density from $r=b$ to $r=h$ gives

$$E_1=\int_b^h\frac{\mu}{2}\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr=\frac{\mu b^2}{4\pi}\ln\frac hb .$$

Two premises define the model:

- The strip bears the whole line energy, and $w$ does not depend on $f$.
- The misfit strain vanishes in level 1. This is postulated, since the screw field contains shear alone.

## Solution

With $x=h/b$,

$$\frac{E_0}{E_1}=\frac1K\,\frac{x}{\ln x},\qquad K=\frac{1-\nu}{1+\nu}\,\frac{b}{16\sqrt2\,\pi\,a f^2}.$$

Restrict the model to $x>e$. There $x/\ln x$ rises from $e$ without bound, because its derivative is $(\ln x-1)/\ln^2x>0$. For $K>e$ the levels therefore cross once: coherent is lower before the crossing, dislocated after it. The crossing $x=K\ln x$ is the People–Bean result,

$$\boxed{h_c=\frac{1-\nu}{1+\nu}\,\frac{b^2}{16\sqrt2\,\pi\,a f^2}\,\ln\frac{h_c}{b}}$$

The modulus $\mu$ has cancelled.

**Closed form.** Put $y=-\ln x$. Then $ye^y=-1/K$, and $x>e$ means $y<-1$, which selects the lower real branch of the Lambert function:

$$h_c=-bK\,W_{-1}(-1/K).$$

## Numbers

Assumed model parameters: $\nu$ = 0.2, $a$ = 0.32 nm, $b$ = 0.32 nm. For $\mu$ take $C_{44}$ = 105 GPa of GaN (compiled value, Oses 2018). At $f$ = 0.01, $K$ = 93.8 and $h_c$ = 192 nm. The levels are:

| $h$ (nm) | $E_0$ (eV/nm) | $E_1$ (eV/nm) | lower level |
|---|---|---|---|
| 100 | 17.8 | 30.7 | coherent |
| 192 | 34.2 | 34.2 | crossing |
| 300 | 53.4 | 36.5 | dislocated |

## Comparison with Matthews–Blakeslee scaling

Now let the dislocation density vary. Two orthogonal arrays each relieve a misfit $\delta$. Each line has a misfit-relieving Burgers component $b_e$, so the spacing is $b_e/\delta$. Keep the line energy $E_1$ and omit interactions between lines. Per unit area,

$$G(\delta)=Mh(f-\delta)^2+\frac{2\delta}{b_e}E_1 .$$

The coherent film becomes unstable to the first lines when $G'(0)=0$, that is, $Mfh=E_1/b_e$:

$$h_{\rm MB}=\frac{1-\nu}{1+\nu}\,\frac{b^2}{8\pi b_e f}\,\ln\frac{h_{\rm MB}}{b}.$$

This has the Matthews–Blakeslee form, here with the screw line energy.

**Origin of the different powers.** The People–Bean balance reads $Mf^2h=E_1/w$. Replacing the fixed $w$ by $b_e/f$ turns it into $Mfh=E_1/b_e$. The extra factor $1/f$ thus comes from holding the width fixed. At equal thickness the two critical misfits obey

$$f_{\rm MB}=\frac{2\sqrt2\,a}{b_e}\,f_{\rm PB}^2 .$$

**Logarithmic correction.** The powers $f^{-2}$ and $f^{-1}$ belong to the prefactors. With $L=\ln(h/b)$ taken at the respective critical thickness, differentiation gives

$$\frac{d\ln h_c}{d\ln f}=-\frac{2L}{L-1},\qquad \frac{d\ln h_{\rm MB}}{d\ln f}=-\frac{L}{L-1}.$$

Both dependences are steeper than their prefactors, since $L>1$.

With an assumed $b_e$ = 0.16 nm:

| $f$ | $h_c$ (nm) | $h_{\rm MB}$ (nm) |
|---|---|---|
| 0.01 | 192 | 4.48 |
| 0.005 | 961 | 12.4 |

Halving $f$ multiplies $h_c$ by 5.01 and $h_{\rm MB}$ by 2.77. The prefactors alone would give 4 and 2. At $f$ = 0.01 the local People–Bean exponent is −2.37.

**Summary.** The two-level strip reproduces the People–Bean formula for any $\nu$, $a$, $b$ and $f$ with $K>e$. The numerical thicknesses belong to the model film with the assumed parameters.